The Gilbert Equation from a Berry-Phase Lagrangian and Rayleigh Damping

**Definitions and conventions**

A single-domain magnet of volume V and magnetization M_s has the magnetic moment M_s V m, where m is a unit vector. Its length is fixed, so m moves on the unit sphere and m·ṁ = 0. The energy is E(m,t), and the effective field, in tesla, is

B = −(1/M_s V) ∂E/∂m.

The component of B along m depends on how E is continued off the sphere, but it drops out of m×B. The gyromagnetic ratio γ is positive. Electron spin points against the moment, so the spin angular momentum is −J m with

J = M_s V/γ.

Its rate of change is the torque M_s V m×B, hence ṁ = −γ m×B without damping. This fixes the signs below.

Let n be a unit vector constant in time. The Lagrangian and the Rayleigh function are

L = J A_n(m)·ṁ − E,  A_n(m) = n×m/(1 + n·m),
R = (αJ/2)|ṁ|²,

where α is a dimensionless damping constant. Lagrange's equations with dissipation read

d/dt(∂L/∂q̇) − ∂L/∂q + ∂R/∂q̇ = 0.

Since |n×m|² = 1 − (n·m)², the length of A_n is √[(1 − n·m)/(1 + n·m)]. It diverges at m = −n, where the Dirac string pierces the sphere. Two statements are to be shown away from the strings. The motion obeys the Gilbert equation

ṁ = −γ m×B + α m×ṁ,

and replacing n by another fixed vector n′ changes L by a total time derivative.

**First derivation: vectors on the sphere**

The kinetic term enters the motion through the radial part of ∇×A_n. Continue A_n off the sphere as f v, with v = n×x and f = 1/(1 + n·x). Then ∇×v = 2n and ∇f = −n/(1 + n·x)². Write a = n·m. On the sphere,

∇f×v = −n×(n×m)/(1 + a)² = (m − a n)/(1 + a)²,
m·(∇×A_n) = (1 − a²)/(1 + a)² + 2a/(1 + a) = (1 − a + 2a)/(1 + a) = 1.

By Stokes' theorem, ∮A_n·dm is therefore the solid angle enclosed by a loop, provided the string lies outside it. This is the Berry-phase character of the kinetic term.

Now vary the path by δm, with δm·m = 0 and fixed ends. Repeated indices are summed:

δ(A_n·ṁ) = δm_i (∂_i A_j) ṁ_j + A_j d(δm_j)/dt
= d(A_n·δm)/dt + δm_i ṁ_j (∂_i A_j − ∂_j A_i)
= d(A_n·δm)/dt + (∇×A_n)·(δm×ṁ).

The first term integrates to zero. In the second, δm and ṁ are both tangent to the sphere, so their cross product is along m and only the radial curl, equal to 1, contributes:

δ∫A_n·ṁ dt = ∫m·(δm×ṁ) dt = ∫δm·(ṁ×m) dt.

The energy contributes −δE = M_s V B·δm. The Rayleigh function supplies the force −∂R/∂ṁ = −αJṁ, whose virtual work is −αJṁ·δm. Together,

∫δm·[J ṁ×m + M_s V B − αJṁ] dt = 0.

Because δm is any vector perpendicular to m, the bracket must be parallel to m:

J ṁ×m + M_s V B − αJṁ = λm.

Take the cross product with m from the left. The right side vanishes, and m×(ṁ×m) = ṁ − m(m·ṁ) = ṁ. Hence

Jṁ + M_s V m×B − αJ m×ṁ = 0,

which is the Gilbert equation after division by J. Taking instead the scalar product with ṁ gives M_s V B·ṁ = αJ|ṁ|². For an energy without explicit time dependence,

dE/dt = −M_s V B·ṁ = −αJ|ṁ|² = −2R.

The motion loses energy at twice the Rayleigh function.

**Moving the string, with the function found explicitly**

Let n′ ≠ −n, and define

a = n·m,  b = n′·m,  c = n·n′,
N = m·(n×n′),  D = 1 + a + b + c,
Ω = 2 arg(D + iN).

The squared triple product is N² = 1 − a² − b² − c² + 2abc. Adding the expanded D² gives

D² + N² = 2(1 + a + b + c + ab + bc + ca + abc) = 2(1 + a)(1 + b)(1 + c).

Since n and n′ are constant, dN = (n×n′)·dm and dD = (n + n′)·dm. Therefore

dΩ = 2(D dN − N dD)/(D² + N²) = g·dm/[(1 + a)(1 + b)(1 + c)],
g = D n×n′ − N(n + n′).

The difference of the two kinetic vectors is

A_n − A_n′ = k/[(1 + a)(1 + b)],  k = (1 + b) n×m − (1 + a) n′×m.

These agree if g and (1 + c)k have the same tangential part. When N ≠ 0, the vectors u = n − a m and u′ = n′ − b m span the tangent plane, so two projections suffice. For the first,

g·u = −aND − N[1 + c − a(a + b)]
= −N(1 + a + c + ac) = −N(1 + a)(1 + c),
k·u = −(1 + a) n·(n′×m) = −(1 + a)N.

For the second,

g·u′ = −bND − N[1 + c − b(a + b)] = −N(1 + b)(1 + c),
k·u′ = (1 + b) n′·(n×m) = −(1 + b)N.

Both projections agree. The remaining great circle N = 0 follows by continuity. Thus

L_n′ − L_n = J(A_n′ − A_n)·ṁ = −J dΩ/dt.

The function Ω is the signed solid angle of the spherical triangle n → n′ → m. To see this, integrate A_n round the triangle, which doesn't contain −n. On the two sides that meet at n, the vector n×m is perpendicular to the side, so A_n·dm = 0. Only the side from n′ to m contributes. On that side A_n′·dm = 0 for the same reason, so the area is ∫(A_n − A_n′)·dm = Ω(m) − Ω(n′). At m = n′ one has N = 0 and D = 2(1 + c) > 0, so Ω(n′) = 0.

As a numerical test, take n = (0,0,1), n′ = (1,2,2)/3 and the direction of the vector (0.8 cos 2t, 0.7 sin 3t, 0.6 + 0.2t) for t from 0 to 3. The line integral of A_n′ − A_n and the change of −Ω between the end points are both −0.189349 rad.

**Second derivation: a canonical pair of angles**

The second route starts from angular momentum. Let θ and φ be the polar and azimuthal angles of m. The z-component of spin generates rotations about z, so the momentum conjugate to φ is −J cosθ, up to a constant C:

L = (C − J cosθ)φ̇ − E(θ,φ,t).

A field B along z confirms the sign. There E = −M_s V B cosθ = γB(p − C), with p = C − J cosθ, and Hamilton's equation gives φ̇ = ∂E/∂p = γB. This agrees with ṁ = −γ m×B.

The velocity is ṁ = θ̇ e_θ + sinθ φ̇ e_φ, so

R = (αJ/2)(θ̇² + sin²θ φ̇²).

L contains no θ̇. The equations for θ and φ are

−J sinθ φ̇ + E_θ + αJθ̇ = 0,
J sinθ θ̇ + E_φ + αJ sin²θ φ̇ = 0,

where subscripts on E denote derivatives. The constant C has disappeared. The definition of B gives E_θ = −M_s V B_θ and E_φ = −M_s V sinθ B_φ. Dividing the first equation by J and the second by J sinθ,

sinθ φ̇ = −γB_θ + αθ̇,
θ̇ = γB_φ − α sinθ φ̇.

With m = e_r, the cross products are

m×B = B_θ e_φ − B_φ e_θ,
m×ṁ = θ̇ e_φ − sinθ φ̇ e_θ.

The two scalar equations are therefore the e_φ and e_θ components of the Gilbert equation.

The constant C places the string. On a small circle round a pole the kinetic term must contribute nothing if that pole is regular. This requires C = J at the north pole and C = −J at the south pole, and no C satisfies both. For C = J the kinetic term is J(1 − cosθ)φ̇, which is J A_z·ṁ because z×m = sinθ e_φ and sin²θ/(1 + cosθ) = 1 − cosθ. Its string is at the south pole. Moving the string to the north pole changes L by −2Jφ̇, a total derivative. This is the case n′ = −n, which the triangle formula left out.

For a string in a general direction, use polar angles θ′, φ′ about n′. The circulation of (1 − cosθ)dφ round a small loop is the enclosed area, because ∂(1 − cosθ)/∂θ = sinθ. The same holds for (1 − cosθ′)dφ′, and rotation does not change area. Their difference has zero circulation round every small loop that encloses no string. In any simply connected region without strings it is therefore the differential of a function, and L changes by that function's time derivative times J.

**Winding round a string**

The function is not single-valued on the whole sphere. Take a small circle round −n′, anticlockwise as seen from outside. There 1 − cosθ′ tends to 2 while φ′ changes by −2π, so A_n′ contributes −4π. A_n is regular there and contributes nothing in the limit. Round −n the difference gives +4π by the same argument. Numerical circulation with n and n′ as above, on circles of angular radius 0.3 rad, gives −4π and +4π.

Classically this has no effect. Lagrange's equations are local, and a variation with fixed ends that crosses no string leaves the end-point values of the function unchanged. In quantum theory the amplitude contains exp(iS/ħ), where S is the action. It must not depend on the branch chosen, so

4πJ/ħ = 2π × integer,

that is, 2J/ħ is an integer. The total spin is quantized in halves of ħ.

**What each derivation assumes**

Both derivations assume a fixed length of m, a string at rest, and a friction force that is isotropic, linear in ṁ and without memory. If α is replaced by a symmetric tensor acting on ṁ, the Rayleigh force becomes −J αṁ, and the same cross product gives the damping term m×(αṁ).

The vector derivation assumes the form of A_n. It needs only the radial curl of A_n, uses no coordinates, and holds everywhere except at the string. It also gives the added function explicitly for n′ ≠ −n. The angular derivation assumes instead that φ and the z-component of spin are a canonical pair. It is shorter and shows that the string is the choice of a constant, but its coordinates fail at both poles, even at the one without a string. For a general displacement of the string it proves that a local function exists without constructing it.

**Example: field reversal of a small disc**

Consider a disc with an easy axis along z and a field B_a along −z:

E = V(K sin²θ + M_s B_a cosθ).

Here K is an effective constant that includes the demagnetizing energy of the uniformly magnetized disc. With B_K = 2K/M_s, E_θ = M_s V sinθ(B_K cosθ − B_a) and E_φ = 0. The φ equation gives θ̇ = −α sinθ φ̇. Putting this into the θ equation,

φ̇ = −γ(B_a − B_K cosθ)/(1 + α²),
θ̇ = αγ sinθ(B_a − B_K cosθ)/(1 + α²).

The angle grows from θ₁ only if B_a > B_K cosθ₁. Taking B_a > B_K ensures this for every starting angle. With u = cosθ, the time from θ₁ to θ₂ is

t = [(1 + α²)/(αγ)] ∫ du/[(1 − u²)(B_a − B_K u)], from u₂ to u₁.

Partial fractions turn the integrand into

1/[2(B_a − B_K)(1 − u)] + 1/[2(B_a + B_K)(1 + u)] − B_K²/[(B_a² − B_K²)(B_a − B_K u)],

so t = [(1 + α²)/(αγ)][F(u₁) − F(u₂)] with

F(u) = −ln(1 − u)/[2(B_a − B_K)] + ln(1 + u)/[2(B_a + B_K)] + [B_K/(B_a² − B_K²)] ln(B_a − B_K u).

At fixed fields and angles, t varies as α + 1/α and is shortest at α = 1. It diverges as α → 0, where θ stays constant.

Take a diameter of 24 nm, a thickness of 2 nm, M_s = 1.0 MA/m, K = 0.20 MJ/m³, α = 0.01 and B_a = 0.6 T. Then B_K = 0.4 T. Let θ go from 9° to 171°, so u₂ = −u₁ and ln[(1 + u₁)/(1 − u₁)] = 5.084. The coefficients in F are 2.5, 0.5 and 2 T⁻¹:

F(u₁) − F(u₂) = (2.5 + 0.5)(5.084) + 2 ln(0.2049/0.9951) = 12.09 T⁻¹,
t = (5.680×10⁻¹⁰ s T)(12.09 T⁻¹) = 6.87 ns.

Direct integration of the vector Gilbert equation gives the same time. The precession frequency rises from 5.7 to 27.9 GHz, because the anisotropy field opposes the applied field at the start and aids it at the end.

The number of turns does not depend on the fields, since dφ/dθ = −1/(α sinθ):

Δφ = −(1/α) ln[tan(θ₂/2)/tan(θ₁/2)] = −5.084/0.01 = −508.4 rad,

or 80.9 turns. For the string at the south pole, the kinetic action divided by J is

∫(1 − cosθ)dφ = −(1/α)∫tan(θ/2)dθ = (2/α) ln[cos(θ₂/2)/cos(θ₁/2)] = −508.4 rad.

For the string at the north pole it is

−∫(1 + cosθ)dφ = (1/α)∫cot(θ/2)dθ = +508.4 rad.

The two differ by −2Δφ = 1016.8 rad, yet they belong to the same motion. Their equal size reflects the mirror-image end angles. Here J/ħ is about 4.9×10⁴, so steps of one half in this number are far too fine to matter.

The anisotropy energy is the same at both ends. The energy lost is therefore M_s V B_a(cosθ₁ − cosθ₂) = 6.69 eV, which equals the integral of 2R along the computed motion.

**The model beside a real free layer**

The parameters are rough typical values for a perpendicular CoFeB/MgO free layer. The barrier KV is 1.13 eV, or 44 kT at 300 K, which is low for long-retention memory arrays. At 358 K it is 37 kT with the material parameters held fixed. A field of 0.6 T is a model drive: spin-torque memory cells are switched by current, which adds a torque absent from this L and R. Temperature also spreads the starting angle. Without applied field, the Boltzmann distribution in one well has an rms angle of 8.8°, which motivates the 9° start. In the noise-free motion, starting at half that angle adds 1.9 ns, or 28% of the reversal time. Thermal agitation during the reversal is left out, and it weakens this dependence: with it, the mean first-passage time to 171° at 300 K is about 6.3 ns from 9° and 6.8 ns from 4.5°.

Uniform motion is a further assumption. Let a non-uniform disturbance have exchange field b, so that its exchange energy is ½M_s V b|δm|², with |δm|² = δu²/sin²θ + sin²θ δφ². About steady undamped precession, the canonical equations give

δφ̇ = −γ(b/sin²θ − B_K)δu,  δu̇ = γ b sin²θ δφ,
δü = γ² b(B_K sin²θ − b)δu.

The disturbance grows if b < B_K sin²θ. Two coupled halves at 60° with B_K = 0.4 T confirm this: the growth rate divided by γ is 0.141 T for b = 0.10 T and zero for b = 0.35 T.

For exchange stiffness A_ex, b = 2A_ex k²/M_s. With A_ex = 15 pJ/m and k = 0.153 rad/nm, the lowest non-uniform mode of a disc with free edges, b = 0.71 T. Non-uniformity also weakens the demagnetizing field, which a thin-film estimate counts as 0.17 T added to B_K. The sum, 0.57 T, is still below b. The film estimate is on the high side, because it is measured from a demagnetizing factor of 1, whereas K contains that of the finite disc, 0.82. With the disc's own factors, 0.82 for the uniform state and 0.73 for the mode, the shift is 0.11 T and the sum 0.51 T. With this out-of-plane correction alone, the criterion gives no growth at any angle. It leaves out the in-plane dipolar field of the mode, whose effect varies with the phase of the precession and drives a parametric instability in narrow ranges of angle. For this disc one such range lies at roughly 60° to 65°, with a growth rate near γ × 0.06 T, about ten times the damping rate. A disturbance present on entering it is amplified several tens of times, so one of thermal size makes the motion visibly non-uniform, although the noise-free reversal time shifts by only a few per cent. The margin is modest, and the criterion describes steady precession, so it does not replace a micromagnetic calculation of the reversal. The numerical output lists the remaining values.

Computed results

```
largest Lagrange residual, three strings: 4.9e-15
string move, line integral: -0.18934947 rad
string move, boundary term: -0.18934947 rad
cap of radius 0.8 rad, loop integral: 1.905648 sr
cap of radius 0.8 rad, area: 1.905648 sr
winding round new string / pi: -4.000000
winding round old string / pi: 4.000000
gamma: 1.76086e+11 rad/(s T)
diameter: 24 nm
thickness: 2.0 nm
volume: 904.8 nm^3
Ms: 1.00 MA/m
effective anisotropy: 0.20 MJ/m^3
alpha: 0.010
exchange stiffness: 15 pJ/m
anisotropy field B_K: 0.400 T
applied field along -z: 0.600 T
J: 5.1383e-30 J s
J/hbar: 4.8724e+04
start angle: 9.0 deg
end angle: 171.0 deg
precession frequency at start: 5.742 GHz
precession frequency at end: 27.884 GHz
reversal time, formula: 6.86790 ns
reversal time, integration: 6.86790 ns
azimuth change, formula: -508.4181 rad
azimuth change, integration: -508.4181 rad
number of turns: 80.917
energy lost, end points: 6.69319 eV
energy lost, integral of 2R: 6.69319 eV
kinetic action/J, south string, formula: -508.4181 rad
kinetic action/J, south string, integration: -508.4181 rad
kinetic action/J, north string, formula: 508.4181 rad
kinetic action/J, north string, integration: 508.4181 rad
north minus south action/J: 1016.8362 rad
barrier: 1.1294 eV
barrier/kT at 300 K: 43.69
barrier/kT at 358 K, same parameters: 36.61
thermal rms angle, Boltzmann integral: 8.79 deg
thermal rms angle, small-angle formula: 8.67 deg
extra time if start angle is halved: 1.947 ns
two halves, b=0.10 T, 60 deg, growth/gamma: 0.14142 T
two halves, b=0.35 T, 60 deg, growth/gamma: 0.00000 T
lowest disc mode wave number: 0.1534 rad/nm
exchange field of that mode: 0.706 T
dipolar shift, film estimate: 0.175 T
B_K plus dipolar shift: 0.575 T
```
